# The Landau Barrier to Uniform Polarisation Reversal near the Intrinsic Coercive Field: a program that tests the result

```python
"""
RESULT UNDER TEST
A uniform ferroelectric with Landau energy density u(P) in an opposing field F
has g(P) = u(P) + F P. Its metastable state disappears at the field Fc, where
u''(Pc) = 0. With f = Fc - F and c = u'''(Pc) > 0 the barrier density is
    barrier = (4 sqrt(2)/3) f^(3/2) / sqrt(c) * (1 + O(f)).
For u = -alpha P^2/2 + beta P^4/4 the barrier at every field is
    (16/sqrt(3)) U0 sin(d)^3 cos(d),  d = arccos(F/Fc)/3,  U0 = alpha^2/(4 beta).
P: polarisation, P0: its zero-field value, U0: zero-field barrier density.
All internal quantities are in atomic units (eps0 = 1/(4 pi)).
"""
import numpy as np
from numpy.polynomial import Polynomial
from scipy import constants as sc
from scipy.optimize import brentq, minimize, minimize_scalar

# ---- units, expressed in atomic units ----
bohr = sc.physical_constants["Bohr radius"][0]
hartree = sc.physical_constants["Hartree energy"][0]
NM = 1e-9 / bohr
EV = sc.e / hartree                      # also one volt
MV_CM = 1e8 * sc.e * bohr / hartree
UC_CM2 = 0.01 * bohr**2 / sc.e
KELVIN = sc.k / hartree
EPS0 = 1 / (4 * np.pi)
EV_NM3 = EV / NM**3


def real_roots(poly):
    """Real roots of a polynomial, largest first."""
    r = poly.roots()
    keep = np.abs(r.imag) < 1e-9 * np.max(np.abs(r))
    return np.sort(r[keep].real)[::-1]


def stationary(u, field):
    g = u + Polynomial([0, field])
    return g, real_roots(g.deriv())


def barrier_numeric(u, field):
    """Barrier from the definition: next maximum minus outermost minimum."""
    g, r = stationary(u, field)
    assert g.deriv(2)(r[0]) > 0 > g.deriv(2)(r[1])
    return g(r[1]) - g(r[0]), r[0], r[1]


def fold(u):
    p_c = real_roots(u.deriv(2))[0]
    return p_c, -u.deriv()(p_c)


def law(f, c):
    return 4 * np.sqrt(2) / 3 * f**1.5 / np.sqrt(c)


def barrier_closed(ratio, u0):
    d = np.arccos(ratio) / 3
    return 16 / np.sqrt(3) * u0 * np.sin(d)**3 * np.cos(d)


# ---- example: rough round parameters in the regime of doped hafnia ----
P0, FC, T_FILM = 20 * UC_CM2, 2 * MV_CM, 10 * NM
alpha = 1.5 * np.sqrt(3) * FC / P0
beta = alpha / P0**2
U0 = alpha**2 / (4 * beta)
quartic = Polynomial([0, 0, -alpha / 2, 0, beta / 4])
sextic = Polynomial([0, 0, -0.5, 0, -0.25, 0, 1 / 6])

# fold of the quartic found by direct maximisation of the restoring field
top = minimize_scalar(lambda x: quartic.deriv()(x * P0) / FC,
                      bounds=(0, 1), method="bounded", options={"xatol": 1e-10})
assert abs(-top.fun - 1) < 1e-9
assert abs(top.x - 1 / np.sqrt(3)) < 1e-6
c_quartic = quartic.deriv(3)(fold(quartic)[0])

# ---- general law and its first correction, quartic and sextic energies ----
for u in (quartic, sextic):
    p_c, f_c = fold(u)
    c, d4, d5 = (u.deriv(n)(p_c) for n in (3, 4, 5))
    p, q = d4 / (3 * c), d5 / (12 * c)
    k = 5 * p**2 / 8 - q / 2
    f = 1e-3 * f_c
    excess = barrier_numeric(u, f_c - f)[0] / law(f, c) - 1
    predicted = 0.6 * k * 2 * f / c
    assert abs(excess) < 5e-3
    assert abs(excess / predicted - 1) < 0.02   # next order is relative O(f)
    # slope of the barrier with field equals minus the polarisation gap
    F, h = 0.7 * f_c, 1e-4 * f_c
    slope = (barrier_numeric(u, F + h)[0] - barrier_numeric(u, F - h)[0]) / (2 * h)
    _, pm, ps = barrier_numeric(u, F)
    assert abs(slope / (ps - pm) - 1) < 1e-6

# ---- degenerate fold (third derivative zero): exponent 5/4 instead ----
flat = Polynomial([0, 0, 0, 0, 0, 0.2, 0.05])
b1, b2 = (barrier_numeric(flat, -f)[0] for f in (1e-6, 1e-8))
exponent_flat = np.log(b1 / b2) / np.log(100)
assert abs(exponent_flat - 1.25) < 2e-3

# ---- closed quartic barrier and series at many fields ----
worst = 0.0
for x in np.linspace(0, 0.995, 60):
    b, pm, ps = barrier_numeric(quartic, x * FC)
    assert abs(b / barrier_closed(x, U0) - 1) < 1e-8
    assert abs((pm - ps) / (2 * P0 * np.sin(np.arccos(x) / 3)) - 1) < 1e-8
    worst = max(worst, abs(law((1 - x) * FC, c_quartic) / b - 1))
prefactor = law(FC, c_quartic) / U0
assert abs(prefactor - 32 * np.sqrt(6) / 81) < 1e-10
r = 0.01
series_slope = (barrier_numeric(quartic, (1 - r) * FC)[0]
                / (U0 * prefactor * r**1.5) - 1) / r
assert abs(series_slope * 36 - 1) < 0.01

# ---- neglected effect: reversal by a nucleus with a domain wall ----
wall_w = 0.5 * NM                         # profile P0 tanh(x/wall_w)
N, L = 80, 4.0
dx = L / N


def half_wall(inner):
    prof = np.concatenate(([0.0], inner, [1.0]))
    mid = (prof[1:] + prof[:-1]) / 2
    return np.sum((np.diff(prof) / dx)**2 + (1 - mid**2)**2) * dx


start = np.minimum(np.arange(1, N) * dx / 2, 1.0)
relaxed = minimize(half_wall, start, method="L-BFGS-B",
                   options={"maxfun": 300000, "maxiter": 2000})
assert abs(2 * relaxed.fun / (8 / 3) - 1) < 3e-3   # grid error of order dx^2
sigma = 8 / 3 * U0 * wall_w
F_half = 0.5 * FC
g_half, st = stationary(quartic, F_half)
drive = g_half(st[0]) - g_half(st[2])
r_star = sigma / drive
nucleus = np.pi * T_FILM * sigma**2 / drive
scan = np.linspace(0, 3 * r_star, 3001)
energy = 2 * np.pi * scan * T_FILM * sigma - np.pi * scan**2 * T_FILM * drive
assert abs(energy.max() / nucleus - 1) < 1e-6
volume = np.pi / 4 * (10 * NM)**2 * T_FILM
column_half = volume * barrier_numeric(quartic, F_half)[0]
assert nucleus < column_half

# ---- neglected effect: temperature ----
attempt, pulse, T_room, T_hot, T_curie = 1e12, 1e-6, 300.0, 358.0, 700.0
need = KELVIN * T_room * np.log(attempt * pulse)
r_th = brentq(lambda y: volume * barrier_numeric(quartic, (1 - y) * FC)[0] - need,
              1e-5, 0.9)
r_law = (need / (volume * U0 * prefactor))**(2 / 3)
assert abs(r_law / r_th - 1) < 0.01
soft = (T_curie - T_hot) / (T_curie - T_room)
fc_hot = fold(Polynomial([0, 0, -soft * alpha / 2, 0, beta / 4]))[1]
assert abs(fc_hot / (FC * soft**1.5) - 1) < 1e-9

# ---- neglected effect: SiO2 interlayer without interface charge ----
eps_d, t_d = 3.9, 0.5 * NM


def fields(P, V):
    """Film and interlayer fields from the voltage sum and continuity of D."""
    return np.linalg.solve([[T_FILM, t_d], [EPS0, -EPS0 * eps_d]], [V, -P])


def stack_potential(P, V):
    ef, ed = fields(P, V)
    return (T_FILM * (quartic(P) - ef * P - EPS0 * ef**2 / 2)
            - t_d * EPS0 * eps_d * ed**2 / 2)


def stack_voltage(P, t):
    ef = quartic.deriv()(P)
    return T_FILM * ef + t * (EPS0 * ef + P) / (EPS0 * eps_d)


lam = t_d / (EPS0 * (eps_d * T_FILM + t_d))
alpha_s = alpha - lam
assert abs(fields(P0, 0.0)[0] / (-lam * P0) - 1) < 1e-10
P0_s = np.sqrt(alpha_s / beta)
V_c = FC * (alpha_s / alpha)**1.5 * (T_FILM + t_d / eps_d)
turn = minimize_scalar(lambda x: stack_voltage(x * P0, t_d) / V_c,
                       bounds=(0, 1), method="bounded", options={"xatol": 1e-10})
assert abs(-turn.fun - 1) < 1e-8
pc_s, V = turn.x * P0, -0.9 * V_c
scale = T_FILM * U0
low = minimize_scalar(lambda x: stack_potential(x * pc_s, V) / scale,
                      bounds=(1, 2), method="bounded", options={"xatol": 1e-9})
high = minimize_scalar(lambda x: -stack_potential(x * pc_s, V) / scale,
                       bounds=(0, 1), method="bounded", options={"xatol": 1e-9})
stack_barrier = (-high.fun - low.fun) * scale
closed = T_FILM * barrier_closed(0.9, alpha_s**2 / (4 * beta))
assert abs(stack_barrier / closed - 1) < 1e-5
t_crit = alpha * EPS0 * eps_d * T_FILM / (1 - alpha * EPS0)
tiny = 1e-4 * P0
assert stack_voltage(tiny, 0.99 * t_crit) < 0 < stack_voltage(tiny, 1.01 * t_crit)
ef_s, ed_s = fields(P0_s, 0.0)

# ---- rough breakdown fields, for comparison only ----
BD_FILM, BD_OXIDE = 4 * MV_CM, 15 * MV_CM

# ---- output ----
print("INPUT (rough round values, doped-hafnia regime)")
print(f"zero-field polarisation P0 = {P0/UC_CM2:.1f} uC/cm2")
print(f"intrinsic coercive field Fc = {FC/MV_CM:.2f} MV/cm")
print(f"film thickness = {T_FILM/NM:.1f} nm")
print(f"alpha = {alpha:.4f} a.u., beta = {beta:.4e} a.u.")
print("RESULTS")
print(f"polarisation at the fold Pc = {fold(quartic)[0]/UC_CM2:.2f} uC/cm2")
print(f"zero-field barrier density U0 = {U0/EV_NM3:.4f} eV/nm3")
print(f"prefactor of (1-F/Fc)^1.5 in units of U0 = {prefactor:.4f}")
print(f"first relative correction / (1-F/Fc) = {series_slope:.5f} (1/36 = {1/36:.5f})")
print("F (MV/cm) | barrier (eV/nm3) | 3/2 law (eV/nm3) | law/barrier | local exponent")
for x in (0, 0.5, 0.8, 0.9, 0.95, 0.99):
    b, pm, ps = barrier_numeric(quartic, x * FC)
    w = law((1 - x) * FC, c_quartic)
    slope = (1 - x) * FC * (pm - ps) / b
    print(f"{x*FC/MV_CM:.2f} | {b/EV_NM3:.4e} | {w/EV_NM3:.4e} | {w/b:.5f} | {slope:.4f}")
b90 = barrier_numeric(quartic, 0.9 * FC)[0]
print(f"barrier at 0.9 Fc, converted = {b90/EV_NM3*1e-3:.3e} eV/angstrom3")
print(f"largest error of the law, F from 0 to 0.995 Fc = {100*worst:.2f} %")
print(f"exponent when the third derivative vanishes = {exponent_flat:.4f}")
print("NEGLECTED: NUCLEATION (F = Fc/2)")
print(f"wall half-width (rough) = {wall_w/NM:.2f} nm")
print(f"wall energy = {sigma/(EV/NM**2):.3f} eV/nm2")
print(f"critical radius = {r_star/NM:.2f} nm")
print(f"nucleus barrier = {nucleus/EV:.2f} eV")
print(f"coherent barrier, 10 nm wide column = {column_half/EV:.1f} eV")
print("NEGLECTED: TEMPERATURE")
print(f"column volume = {volume/NM**3:.1f} nm3")
print(f"attempt rate (rough) = {attempt:.0e} 1/s, pulse = {pulse:.0e} s")
print(f"barrier crossed in the pulse at {T_room:.0f} K = {need/EV:.3f} eV")
print(f"thermal lowering of coherent threshold = {100*r_th:.2f} % of Fc")
print(f"Curie temperature (rough) = {T_curie:.0f} K")
print(f"Fc at {T_hot:.0f} K / Fc at {T_room:.0f} K = {fc_hot/FC:.3f}")
print("NEGLECTED: SiO2 INTERLAYER, NO INTERFACE CHARGE")
print(f"interlayer thickness = {t_d/NM:.2f} nm, permittivity (rough) = {eps_d}")
print(f"lambda/alpha = {lam/alpha:.3f}")
print(f"relaxed polarisation at zero voltage = {P0_s/UC_CM2:.2f} uC/cm2")
print(f"film field at zero voltage = {ef_s/MV_CM:.2f} MV/cm")
print(f"SiO2 field at zero voltage = {ed_s/MV_CM:.1f} MV/cm")
print(f"threshold voltage without / with interlayer = {FC*T_FILM/EV:.2f} / {V_c/EV:.3f} V")
print(f"stack barrier at 0.9 of threshold = {stack_barrier/(EV/NM**2):.3e} eV/nm2")
print(f"interlayer thickness that removes the double well = {t_crit/NM:.3f} nm")
print("NEGLECTED: BREAKDOWN (rough fields)")
print(f"hafnia film = {BD_FILM/MV_CM:.0f} MV/cm, Fc/breakdown = {FC/BD_FILM:.2f}")
print(f"SiO2 = {BD_OXIDE/MV_CM:.0f} MV/cm, field/breakdown = {ed_s/BD_OXIDE:.2f}")
print("all assertions hold")
```

It prints:

```
INPUT (rough round values, doped-hafnia regime)
zero-field polarisation P0 = 20.0 uC/cm2
intrinsic coercive field Fc = 2.00 MV/cm
film thickness = 10.0 nm
alpha = 0.2891 a.u., beta = 2.3657e+04 a.u.
RESULTS
polarisation at the fold Pc = 11.55 uC/cm2
zero-field barrier density U0 = 0.1622 eV/nm3
prefactor of (1-F/Fc)^1.5 in units of U0 = 0.9677
first relative correction / (1-F/Fc) = 0.02782 (1/36 = 0.02778)
F (MV/cm) | barrier (eV/nm3) | 3/2 law (eV/nm3) | law/barrier | local exponent
0.00 | 1.6216e-01 | 1.5692e-01 | 0.96770 | 1.5396
1.00 | 5.6317e-02 | 5.5480e-02 | 0.98513 | 1.5162
1.60 | 1.4116e-02 | 1.4035e-02 | 0.99430 | 1.5059
1.80 | 4.9763e-03 | 4.9623e-03 | 0.99719 | 1.5029
1.90 | 1.7569e-03 | 1.7544e-03 | 0.99860 | 1.5014
1.98 | 1.5697e-04 | 1.5692e-04 | 0.99972 | 1.5003
barrier at 0.9 Fc, converted = 4.976e-06 eV/angstrom3
largest error of the law, F from 0 to 0.995 Fc = 3.23 %
exponent when the third derivative vanishes = 1.2500
NEGLECTED: NUCLEATION (F = Fc/2)
wall half-width (rough) = 0.50 nm
wall energy = 0.216 eV/nm2
critical radius = 0.87 nm
nucleus barrier = 5.91 eV
coherent barrier, 10 nm wide column = 44.2 eV
NEGLECTED: TEMPERATURE
column volume = 785.4 nm3
attempt rate (rough) = 1e+12 1/s, pulse = 1e-06 s
barrier crossed in the pulse at 300 K = 0.357 eV
thermal lowering of coherent threshold = 2.03 % of Fc
Curie temperature (rough) = 700 K
Fc at 358 K / Fc at 300 K = 0.791
NEGLECTED: SiO2 INTERLAYER, NO INTERFACE CHARGE
interlayer thickness = 0.50 nm, permittivity (rough) = 3.9
lambda/alpha = 0.550
relaxed polarisation at zero voltage = 13.41 uC/cm2
film field at zero voltage = -1.92 MV/cm
SiO2 field at zero voltage = 38.3 MV/cm
threshold voltage without / with interlayer = 2.00 / 0.611 V
stack barrier at 0.9 of threshold = 1.007e-02 eV/nm2
interlayer thickness that removes the double well = 0.918 nm
NEGLECTED: BREAKDOWN (rough fields)
hafnia film = 4 MV/cm, Fc/breakdown = 0.50
SiO2 = 15 MV/cm, field/breakdown = 2.56
all assertions hold
```
